# Diagrammatic Monte Carlo for the Froehlich polaron: energy and quasiparticle weight: a program that tests the result

```python
"""Diagrammatic Monte Carlo for the Froehlich polaron at zero total momentum.

Result under test: G(tau) = <0|exp(-H tau)|0> -> Z exp(-E tau) at long tau,
with E about -1.017 (units of the phonon energy) at coupling alpha = 1.
Units: hbar = band mass = phonon frequency = 1 unless a label says otherwise.
A diagram holds `order` phonon lines, each with start, end and momentum q.
S is the summed duration of all lines; guide is mu in the weight exp(mu*tau).
Sigma1, Sigma2 are self-energies with one and two phonon lines, at energy -z.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc

ALPHA = 1.0
GUIDE = -ALPHA
TAU_MAX = 15.0
WALKERS, STEPS, WARMUP, CAPACITY = 2000, 8000, 800, 64
WIDTH = 0.5
GROUPS = 20
# |V_q|^2 d^3q/(2 pi)^3 after the angular integral, per unit alpha and dq
LINE = 4 * np.pi / (2 * np.pi) ** 3 * 2 * np.sqrt(2) * np.pi


def line_coupling(start, end, q, a, b, k):
    """k . sum_j q_j * (overlap in time of line j with the interval a..b)."""
    overlap = np.minimum(end, b)
    overlap -= np.maximum(start, a)
    np.maximum(overlap, 0.0, out=overlap)
    projection = q[0] * k[0]
    projection += q[1] * k[1]
    projection += q[2] * k[2]
    return np.einsum('cw,cw->w', overlap, projection)


def run_sampler(seed):
    rng = np.random.default_rng(seed)
    start = np.zeros((CAPACITY, WALKERS))
    end = np.zeros((CAPACITY, WALKERS))
    q = np.zeros((3, CAPACITY, WALKERS))
    order = np.zeros(WALKERS, dtype=int)
    tau = rng.uniform(0.1, TAU_MAX, WALKERS)
    walker = np.arange(WALKERS)
    records, accepted, highest = [], 0, 0
    for step in range(STEPS):
        top = order.max() + 1
        highest = max(highest, top - 1)
        add = rng.random(WALKERS) < 0.5
        # proposed new line, drawn from the law of an isolated line
        length = 0.5 * rng.standard_normal(WALKERS) ** 2
        a = tau * rng.random(WALKERS)
        b = a + length
        k = rng.standard_normal((3, WALKERS))
        k *= (np.abs(rng.standard_normal(WALKERS))
              / np.sqrt(length * (k * k).sum(axis=0)))
        # existing line chosen for removal
        slot = (rng.random(WALKERS) * order).astype(int)
        a = np.where(add, a, start[slot, walker])
        b = np.where(add, b, end[slot, walker])
        k = np.where(add, k, q[:, slot, walker])
        dot = line_coupling(start[:top], end[:top], q[:, :top], a, b, k)
        dot -= np.where(add, 0.0, (b - a) * (k * k).sum(axis=0))
        larger_order = np.maximum(order + add, 1)
        log_ratio = np.log(ALPHA * tau / larger_order) - dot
        log_ratio = np.where(add, log_ratio, -log_ratio)
        allowed = np.where(add, (b < tau) & (order < CAPACITY), order > 0)
        accept = allowed & (-rng.standard_exponential(WALKERS) < log_ratio)
        accepted += accept.sum()
        up = walker[accept & add]
        free = order[up]
        start[free, up] = a[up]
        end[free, up] = b[up]
        q[:, free, up] = k[:, up]
        down = walker[accept & ~add]
        last, hole = order[down] - 1, slot[down]
        start[hole, down] = start[last, down]
        end[hole, down] = end[last, down]
        q[:, hole, down] = q[:, last, down]
        start[last, down] = 0.0
        end[last, down] = 0.0
        q[:, last, down] = 0.0
        order[up] += 1
        order[down] -= 1
        if step % 4 == 3:
            # stretch the whole diagram: gamma law for the total time
            top = order.max() + 1
            total = (end[:top] - start[:top]).sum(axis=0)
            new = (rng.standard_gamma(1.5 * order + 1.0)
                   / (total / tau - GUIDE))
            new = np.where(new < TAU_MAX, new, tau)
            factor = new / tau
            start[:top] *= factor
            end[:top] *= factor
            q[:, :top] /= np.sqrt(factor)
            tau = new
            if step >= WARMUP:
                records.append((tau.copy(), order.copy(), total * factor))
    data = [np.array([r[i] for r in records]) for i in range(3)]
    return data, accepted / (STEPS * WALKERS), highest


centres = np.arange(WIDTH / 2, TAU_MAX, WIDTH)
ZERO_WEIGHT = (np.exp(GUIDE * TAU_MAX) - 1.0) / GUIDE


def estimate(data, columns, first_time):
    """E from slope, E from local rate, mean E, ln Z, w1, w2, then ln G."""
    t, n, s = (x[:, columns].ravel() for x in data)
    counts = np.bincount((t / WIDTH).astype(int), minlength=len(centres))
    sectors = np.bincount(n, minlength=3)
    log_h = np.log(counts / WIDTH * ZERO_WEIGHT / sectors[0])
    late = centres > first_time
    slope = np.polyfit(centres[late], log_h[late], 1)[0]
    e_fit = GUIDE - slope
    inside = t > first_time
    e_rate = np.mean((s[inside] - 1.5 * n[inside]) / t[inside])
    e = 0.5 * (e_fit + e_rate)
    log_z = np.mean(log_h[late] + (e - GUIDE) * centres[late])
    weights = sectors[1:3] / sectors[0] * ZERO_WEIGHT
    head = [e_fit, e_rate, e, log_z, weights[0], weights[1]]
    return np.concatenate([head, log_h - GUIDE * centres])


def radial_grid(points):
    x, w = np.polynomial.legendre.leggauss(points)
    angle = np.pi / 4 * (x + 1)
    return (np.sqrt(2) * np.tan(angle),
            np.sqrt(2) / np.cos(angle) ** 2 * np.pi / 4 * w)


def sigma1(z, points=300):
    k, dk = radial_grid(points)
    return ALPHA * LINE * np.sum(dk / (z + 1 + k * k / 2))


def sigma2(z, points=300):
    """Rainbow plus crossed diagram; the angle is integrated analytically."""
    k, dk = radial_grid(points)
    k1, k2 = k[:, None], k[None, :]
    d1, d2 = z + 1 + k1 ** 2 / 2, z + 1 + k2 ** 2 / 2
    high = z + 2 + (k1 + k2) ** 2 / 2
    low = z + 2 + (k1 - k2) ** 2 / 2
    two_phonon = np.log(high / low) / (2 * k1 * k2)
    kernel = (1 / d1 ** 2 + 1 / (d1 * d2)) * two_phonon
    return (ALPHA * LINE) ** 2 * (dk @ kernel @ dk)


# Overlap form of the electron action against explicit time-ordered segments
rng = np.random.default_rng(5)
times = np.sort(rng.uniform(0, 4, (7, 2)), axis=1)
momenta = rng.standard_normal((7, 3))
action_overlap = 0.0
for i in range(7):
    action_overlap += 0.5 * momenta[i] @ momenta[i] * np.ptp(times[i])
    if i:
        action_overlap += line_coupling(
            times[:i, :1], times[:i, 1:], momenta[:i].T[:, :, None],
            times[i, :1], times[i, 1:], momenta[i][:, None])[0]
action_segments = 0.0
vertices = np.sort(times.ravel())
for left, right in zip(vertices[:-1], vertices[1:]):
    middle = (left + right) / 2
    is_open = (times[:, 0] < middle) & (times[:, 1] > middle)
    p = -momenta[is_open].sum(axis=0)
    action_segments += 0.5 * p @ p * (right - left)
assert abs(action_overlap - action_segments) < 1e-10

# First-order growth rate of G: momentum integral against the error function
for t in (1.0, 5.0):
    direct = quad(lambda k: ALPHA * LINE * (1 - np.exp(-(1 + k * k / 2) * t))
                  / (1 + k * k / 2), 0, np.inf)[0]
    assert abs(direct - ALPHA * erf(np.sqrt(t))) < 1e-7

# Perturbation series through second order in alpha, from quadrature
s2_zero = sigma2(0.0)
grid_shift = sigma2(0.0, 450) - s2_zero
assert abs(grid_shift) < 2e-5
step_z = 0.01
s1_slope = (sigma1(step_z) - sigma1(-step_z)) / (2 * step_z)
s1_curve = (sigma1(step_z) - 2 * sigma1(0) + sigma1(-step_z)) / step_z ** 2
s2_slope = (sigma2(step_z) - sigma2(-step_z)) / (2 * step_z)
e_series = -(sigma1(0) + s1_slope * sigma1(0) + s2_zero)
log_z_series = (s1_slope + s1_curve * sigma1(0) + s2_slope
                + s1_slope ** 2 / 2)
# Exact weights of the sectors with one and two lines (order zero: 1/z)
z = -GUIDE
w1_exact = sigma1(z) / z ** 2
w2_exact = sigma1(z) ** 2 / z ** 3 + sigma2(z) / z ** 2

# Monte Carlo
data, acceptance, highest = run_sampler(2024)
EARLY, LATE = 5.0, 7.0
every = slice(None)
size = WALKERS // GROUPS
parts = [slice(g * size, (g + 1) * size) for g in range(GROUPS)]
best = estimate(data, every, EARLY)
group = np.array([estimate(data, part, EARLY) for part in parts])
error = group.std(axis=0, ddof=1) / np.sqrt(GROUPS)
later = estimate(data, every, LATE)
group_later = np.array([estimate(data, part, LATE) for part in parts])
shift = later[2] - best[2]
shift_error = np.std(group_later[:, 2] - group[:, 2], ddof=1) / GROUPS ** 0.5
pair_error = np.std(group[:, 0] - group[:, 1], ddof=1) / GROUPS ** 0.5
e_fit, e_rate, energy, log_z, w1, w2 = best[:6]
log_g, log_g_error = best[6:], error[6:]
weight = np.exp(log_z)
bias = quad(lambda t: ALPHA * erfc(np.sqrt(t)), EARLY, TAU_MAX)[0]
bias /= TAU_MAX - EARLY
first_cumulant = np.array(
    [quad(lambda t: ALPHA * erf(np.sqrt(t)), 0, c)[0] for c in centres])

print("coupling alpha:", ALPHA)
print("guide mu (hbar omega):", GUIDE)
print("longest time (1/omega):", TAU_MAX)
print("walkers:", WALKERS, " updates per walker:", STEPS)
print("warm-up updates per walker:", WARMUP)
print(f"acceptance of line updates: {acceptance:.3f}")
print("highest order reached:", highest, " storage limit:", CAPACITY)
print(f"weight of order 1, sampled: {w1:.4f} +- {error[4]:.4f}")
print(f"weight of order 1, quadrature: {w1_exact:.4f}")
print(f"weight of order 2, sampled: {w2:.4f} +- {error[5]:.4f}")
print(f"weight of order 2, quadrature: {w2_exact:.4f}")
print("tau (1/omega), ln G, error, Jensen lower bound:")
for i in (2, 6, 10, 16, 22, 28):
    print(f"  {centres[i]:5.2f} {log_g[i]:8.4f} {log_g_error[i]:.4f}"
          f" {first_cumulant[i]:8.4f}")
print("fit window starts at (1/omega):", EARLY)
print(f"E from slope (hbar omega): {e_fit:.4f} +- {error[0]:.4f}")
print(f"E from local rate (hbar omega): {e_rate:.4f} +- {error[1]:.4f}")
print(f"E, mean of both (hbar omega): {energy:.4f} +- {error[2]:.4f}")
print(f"shift of E, window from {LATE}: {shift:.4f} +- {shift_error:.4f}")
print(f"first-order finite-time bias of rate (hbar omega): {bias:.5f}")
print(f"quasiparticle weight Z: {weight:.4f} +- {weight * error[3]:.4f}")
print(f"Sigma2(0) (hbar omega): {s2_zero:.6f}")
print(f"grid shift of Sigma2(0) (hbar omega): {grid_shift:.1e}")
print(f"E, series through alpha^2 (hbar omega): {e_series:.5f}")
print(f"ln Z, sampled: {log_z:.4f} +- {error[3]:.4f}")
print(f"ln Z, series through alpha^2: {log_z_series:.4f}")

assert highest < CAPACITY
assert error[2] < 0.003 and error[3] < 0.03
assert abs(w1 - w1_exact) < 5 * error[4] and error[4] < 0.03 * w1
assert abs(w2 - w2_exact) < 5 * error[5] and error[5] < 0.03 * w2
assert abs(e_fit - e_rate) < 4.5 * pair_error
assert abs(shift) < 4.5 * shift_error + bias
# allowances 0.002 and 0.01 stand for the omitted cubic terms of the series
assert abs(energy - e_series) < 4 * error[2] + 0.002
assert abs(log_z - log_z_series) < 4 * error[3] + 0.01
assert energy < -ALPHA - 3 * error[2]
assert np.all((log_g - first_cumulant + 4.5 * log_g_error)[2:] > 0)
assert abs(energy + 1.017) < 0.005

# Round model parameters of a generic polar semiconductor
phonon_ev, mass, eps_inf, cell_volume, gap_ev = 0.05, 0.2, 5.0, 50.0, 3.0
hartree = const.physical_constants['Hartree energy in eV'][0]
bohr = const.physical_constants['Bohr radius'][0] / const.angstrom
omega = phonon_ev / hartree
inverse_eps = ALPHA / np.sqrt(mass / (2 * omega))
eps_static = 1 / (1 / eps_inf - inverse_eps)
length_unit = bohr / np.sqrt(mass * omega)
zone_radius = (6 * np.pi ** 2 / cell_volume) ** (1 / 3)
zone_loss = phonon_ev * quad(
    lambda k: ALPHA * LINE / (1 + k * k / 2),
    zone_radius * length_unit, np.inf)[0]
kinetic = phonon_ev * quad(
    lambda k: ALPHA * LINE * (k * k / 2) / (1 + k * k / 2) ** 2,
    0, np.inf)[0]
boltzmann_ev = const.k / const.e
print("phonon energy (eV):", phonon_ev, " band mass (m_e):", mass)
print("eps_inf:", eps_inf, f" static eps from alpha: {eps_static:.2f}")
print(f"length unit 1/sqrt(m omega) (angstrom): {length_unit:.2f}")
print(f"polaron energy (eV): {energy * phonon_ev:.5f}"
      f" +- {error[2] * phonon_ev:.5f}")
print(f"energy beyond -alpha (eV): {(energy + ALPHA) * phonon_ev:.5f}")
print("cell volume (angstrom^3):", cell_volume)
print(f"zone-sphere radius (1/angstrom): {zone_radius:.3f}")
print(f"first-order binding beyond zone sphere, parabolic band (eV): {zone_loss:.5f}")
for temperature in (77, 300):
    occupation = 1 / np.expm1(phonon_ev / (boltzmann_ev * temperature))
    print(f"phonon occupation at {temperature} K: {occupation:.2e}")
print(f"kinetic energy, first order (eV): {kinetic:.4f}")
print(f"kinetic energy / gap of {gap_ev} eV: {kinetic / gap_ev:.4f}")
print("verified")
```

Printed output:

```
coupling alpha: 1.0
guide mu (hbar omega): -1.0
longest time (1/omega): 15.0
walkers: 2000  updates per walker: 8000
warm-up updates per walker: 800
acceptance of line updates: 0.735
highest order reached: 35  storage limit: 64
weight of order 1, sampled: 0.7098 +- 0.0031
weight of order 1, quadrature: 0.7071
weight of order 2, sampled: 0.6532 +- 0.0033
weight of order 2, quadrature: 0.6495
tau (1/omega), ln G, error, Jensen lower bound:
   1.25   0.8538 0.0044   0.8453
   3.25   2.7934 0.0058   2.7598
   5.25   4.8142 0.0090   4.7511
   8.25   7.8680 0.0111   7.7500
  11.25  10.9229 0.0132  10.7500
  14.25  13.9826 0.0129  13.7500
fit window starts at (1/omega): 5.0
E from slope (hbar omega): -1.0182 +- 0.0009
E from local rate (hbar omega): -1.0173 +- 0.0009
E, mean of both (hbar omega): -1.0177 +- 0.0009
shift of E, window from 7.0: -0.0004 +- 0.0003
first-order finite-time bias of rate (hbar omega): 0.00015
quasiparticle weight Z: 0.5898 +- 0.0059
Sigma2(0) (hbar omega): 0.515920
grid shift of Sigma2(0) (hbar omega): -8.6e-10
E, series through alpha^2 (hbar omega): -1.01589
ln Z, sampled: -0.5279 +- 0.0099
ln Z, series through alpha^2: -0.5231
phonon energy (eV): 0.05  band mass (m_e): 0.2
eps_inf: 5.0  static eps from alpha: 15.52
length unit 1/sqrt(m omega) (angstrom): 27.60
polaron energy (eV): -0.05089 +- 0.00004
energy beyond -alpha (eV): -0.00089
cell volume (angstrom^3): 50.0
zone-sphere radius (1/angstrom): 1.058
first-order binding beyond zone sphere, parabolic band (eV): 0.00154
phonon occupation at 77 K: 5.34e-04
phonon occupation at 300 K: 1.69e-01
kinetic energy, first order (eV): 0.0250
kinetic energy / gap of 3.0 eV: 0.0083
verified
```
